# Pressure Ratio for Congruent Sublimation of GaAs into Vacuum: verification in Python

```python
"""Congruent sublimation of GaAs into vacuum as Ga and As2.
Result under test: with unit evaporation coefficients, equal atomic losses need
    p_Ga / p_As2 = 2 sqrt(m_Ga / m_As2),
where p_Ga and p_As2 are the equilibrium pressures belonging to the surface.
K = p_Ga sqrt(p_As2) is the equilibrium constant of GaAs(s) = Ga + As2/2.
T is the wafer temperature; above T_limit liquid Ga can form,
since the congruent p_Ga then exceeds the pressure over liquid Ga.
SI units inside; pressures are printed in Torr.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

k, h, hbar, eV, torr = c.k, c.h, c.hbar, c.e, c.torr
M_GA, M_AS = 69.723, 74.9216            # atomic weights, u
m_ga, m_as = M_GA * c.atomic_mass, M_AS * c.atomic_mass
m_as2, m_as4 = 2 * m_as, 4 * m_as

# Rough typical inputs for GaAs
T0 = 900.0                              # K
K0_TORR = 3.0e-11                       # Torr^1.5 at T0
H_SUB = 4.7                             # eV per GaAs unit
PL0_TORR = 1.2e-7                       # Torr, over liquid Ga at T0
H_LIQ = 2.8                             # eV per Ga atom
A_LAT = 0.565e-9                        # m


def K_eq(T, scale=1.0):
    return scale * K0_TORR * torr**1.5 * np.exp(-H_SUB * eV / k * (1/T - 1/T0))


def p_liquid(T, activity=1.0):
    return activity * PL0_TORR * torr * np.exp(-H_LIQ * eV / k * (1/T - 1/T0))


def flux(p, m, T):
    """One-way flux by quadrature over the Maxwell distribution."""
    s = np.sqrt(k * T / m)
    integral = quad(lambda v: v * np.exp(-0.5 * (v / s)**2)
                    / (s * np.sqrt(2 * np.pi)), 0, 12 * s, epsrel=1e-11)[0]
    return p / (k * T) * integral


def congruent_root(T, alpha_as2=1.0, K_mono=0.0, K_tet=np.inf,
                   p_back=0.0, T_back=300.0):
    """Find the state of equal atomic losses along the curve of fixed K."""
    K = K_eq(T)

    def imbalance(log_p2):
        p2 = np.exp(log_p2)
        loss_as = 2 * alpha_as2 * flux(p2, m_as2, T)
        loss_as += flux(np.sqrt(K_mono * p2), m_as, T)
        loss_as += 4 * flux(p2**2 / K_tet, m_as4, T)
        loss_as -= 2 * flux(p_back, m_as2, T_back)
        return flux(K / np.sqrt(p2), m_ga, T) - loss_as

    centre = np.log(K**(2/3))
    p2 = np.exp(brentq(imbalance, centre - 4, centre + 4, xtol=1e-13))
    return K / np.sqrt(p2), p2


# Derived formulas
r0 = 2 * np.sqrt(m_ga / m_as2)
K0 = K_eq(T0)
p_ga, p_as2 = r0**(1/3) * K0**(2/3), (K0 / r0)**(2/3)
j_ga = p_ga / np.sqrt(2 * np.pi * m_ga * k * T0)
j_as2 = p_as2 / np.sqrt(2 * np.pi * m_as2 * k * T0)

# Flux law, pressures and ratio against quadrature and root search
assert abs(flux(p_ga, m_ga, T0) / j_ga - 1) < 1e-8
assert abs(flux(p_as2, m_as2, T0) / j_as2 - 1) < 1e-8
root_ga, root_as2 = congruent_root(T0)
assert abs(root_ga / p_ga - 1) < 1e-8 and abs(root_as2 / p_as2 - 1) < 1e-8
cold_ga, cold_as2 = congruent_root(800.0)
assert abs(cold_ga / cold_as2 / r0 - 1) < 1e-8

# Feedback of surface composition: log Ga activity falls when Ga loss exceeds As loss


def feedback(s, y):
    pg = np.exp(y[0])
    p2 = (K0 / pg)**2
    return [-(flux(pg, m_ga, T0) - 2 * flux(p2, m_as2, T0)) / j_ga]


end_ratios = []
for factor in (1/3, 3.0):
    run = solve_ivp(feedback, (0, 10), [np.log(factor * K0**(2/3))],
                    method="LSODA", rtol=1e-9, atol=1e-11)
    assert run.success
    pg_end = np.exp(run.y[0, -1])
    end_ratios.append(pg_end**3 / K0**2)
assert max(abs(x / r0 - 1) for x in end_ratios) < 1e-6

# Minima along the equilibrium curve: molecular flux and total pressure
unit_p = K0**(2/3)


def ratio_at_minimum(objective):
    res = minimize_scalar(lambda x: objective(unit_p * np.exp(-x/2),
                                              unit_p * np.exp(x)),
                          bounds=(-3, 3), method="bounded",
                          options={"xatol": 1e-9})
    return np.exp(-1.5 * res.x)


r_flux_min = ratio_at_minimum(
    lambda a, b: (flux(a, m_ga, T0) + flux(b, m_as2, T0)) / j_ga)
r_press_min = ratio_at_minimum(lambda a, b: (a + b) / unit_p)
assert abs(r_flux_min / r0 - 1) < 1e-4
assert abs(r_press_min / 2 - 1) < 1e-4

# Upper temperature limit


def liquid_imbalance(T, scale=1.0, activity=1.0):
    """Ga loss minus As loss for a surface in equilibrium with liquid Ga."""
    pg = p_liquid(T, activity)
    p2 = (K_eq(T, scale) / pg)**2
    return flux(pg, m_ga, T) - 2 * flux(p2, m_as2, T)


def limit_root(scale=1.0, activity=1.0):
    return brentq(liquid_imbalance, 700, 1300, args=(scale, activity), xtol=1e-8)


T_limit = 1 / (1/T0 + k * np.log(p_ga / p_liquid(T0))
               / ((2 * H_SUB / 3 - H_LIQ) * eV))
assert abs(limit_root() - T_limit) < 1e-4
assert liquid_imbalance(T_limit - 20) > 0 > liquid_imbalance(T_limit + 20)
T_K_up, T_K_down = limit_root(scale=1.1), limit_root(scale=0.9)
T_activity = limit_root(activity=0.98)

# As atoms: dissociation constant of As2 from partition functions (rough data)
D_AS2, BOND, WAVENUMBER = 4.0, 0.21e-9, 430.0    # eV, m, 1/cm
inertia = 0.5 * m_as * BOND**2
q_rot = inertia * k * T0 / hbar**2               # symmetry number 2 included
J = np.arange(0, 2000)
rot_sum = 0.5 * np.sum((2*J + 1) * np.exp(-hbar**2 * J * (J + 1)
                                        / (2 * inertia * k * T0)))
assert abs(rot_sum / q_rot - 1) < 1e-3
lam = h / np.sqrt(2 * np.pi * m_as * k * T0)
lam2 = h / np.sqrt(2 * np.pi * m_as2 * k * T0)
box, n = 50e-9, np.arange(1, 100001)
for mass, wavelength in ((m_as, lam), (m_as2, lam2)):
    levels = np.sum(np.exp(-(n * h)**2 / (8 * mass * box**2 * k * T0)))
    assert abs((levels + 0.5) * wavelength / box - 1) < 1e-6
q_vib = 1 / (1 - np.exp(-h * c.c * WAVENUMBER * 100 / (k * T0)))
K_mono = (k * T0 * (4 / lam**3)**2 * lam2**3 / (q_rot * q_vib)
          * np.exp(-D_AS2 * eV / (k * T0)))      # p_As^2 / p_As2, Pa
K_TET_TORR = 8e-3                                # p_As2^2 / p_As4, rough
K_tet = K_TET_TORR * torr
p_mono, p_tet = np.sqrt(K_mono * p_as2), p_as2**2 / K_tet

shift_mono = np.sqrt(2) * p_mono / p_as2 / 2     # J_As / (2 J_As2)
shift_tet = 2 * p_tet / p_as2 / np.sqrt(2)       # 2 J_As4 / J_As2
for options, shift in (({"K_mono": K_mono}, shift_mono),
                       ({"K_tet": K_tet}, shift_tet)):
    a, b = congruent_root(T0, **options)
    assert abs((a / b / r0 - 1) / shift - 1) < 0.01   # first-order p_As2 used

# Arsenic background and unequal evaporation coefficients
P_BACK_TORR, T_BACK, ALPHA = 1e-9, 300.0, 0.5
a, b = congruent_root(T0, p_back=P_BACK_TORR * torr, T_back=T_BACK)
r_back = a / b
assert abs(r_back / (r0 * (1 - P_BACK_TORR * torr / b
                           * np.sqrt(T0 / T_BACK))) - 1) < 1e-7
p2_back = b
a, b = congruent_root(T0, alpha_as2=ALPHA)
r_alpha = a / b
assert abs(r_alpha / (r0 * ALPHA) - 1) < 1e-7

site_density = 2 / A_LAT**2
ml_rate = j_ga / site_density
print(f"Atomic weight Ga: {M_GA:.3f} u")
print(f"Atomic weight As: {M_AS:.4f} u; As2: {2*M_AS:.4f} u")
print(f"Mass factor sqrt(m_Ga/m_As2): {np.sqrt(m_ga/m_as2):.5f}")
print(f"Ratio p_Ga/p_As2, formula: {r0:.5f}")
print(f"Ratio from root search at 900 K: {root_ga/root_as2:.5f}")
print(f"Ratio from root search at 800 K: {cold_ga/cold_as2:.5f}")
print(f"Feedback end ratios, As-rich and Ga-rich start: "
      f"{end_ratios[0]:.5f}, {end_ratios[1]:.5f}")
print(f"Ratio at minimum molecular flux: {r_flux_min:.4f}")
print(f"Ratio at minimum total pressure: {r_press_min:.4f}")
print(f"Wafer temperature: {T0:.0f} K = {T0-273.15:.0f} C")
print(f"K at 900 K (rough input): {K0_TORR:.1e} Torr^1.5")
print(f"K^(2/3): {K0**(2/3)/torr:.3e} Torr")
print(f"Enthalpy H (rough input): {H_SUB:.1f} eV")
print(f"Liquid Ga pressure at 900 K (rough input): {PL0_TORR:.1e} Torr")
print(f"Enthalpy H_L (rough input): {H_LIQ:.1f} eV")
print(f"Slope 2H/3 - H_L: {2*H_SUB/3-H_LIQ:.4f} eV")
print(f"Congruent p_Ga: {p_ga/torr:.3e} Torr")
print(f"Congruent p_As2: {p_as2/torr:.3e} Torr")
print(f"Ga flux: {j_ga*1e-4:.3e} atoms/(cm2 s)")
print(f"As2 flux: {j_as2*1e-4:.3e} molecules/(cm2 s)")
print(f"Lattice constant (rough input): {A_LAT*1e9:.3f} nm")
print(f"Ga sites per (001) layer: {site_density*1e-4:.3e} 1/cm2")
print(f"Loss rate: {ml_rate:.4f} monolayers/s")
print(f"Surface recession: {ml_rate*A_LAT/2*1e9*3600:.1f} nm/h")
print(f"Congruent limit T*: {T_limit:.1f} K = {T_limit-273.15:.1f} C")
print(f"T* with K raised 10%: {T_K_up:.1f} K")
print(f"T* with K lowered 10%: {T_K_down:.1f} K")
print(f"T* with liquid Ga activity 0.98: {T_activity:.1f} K")
print(f"As2 data (rough): {D_AS2:.1f} eV, {BOND*1e9:.2f} nm, {WAVENUMBER:.0f} 1/cm")
print(f"As2 dissociation constant: {K_mono/torr:.2e} Torr")
print(f"p_As/p_As2: {p_mono/p_as2:.2e}")
print(f"Ratio shift from As atoms: {100*shift_mono:.4f} %")
print(f"As4 dissociation constant (rough input): {K_TET_TORR:.0e} Torr")
print(f"p_As4/p_As2: {p_tet/p_as2:.2e}")
print(f"Ratio shift from As4: {100*shift_tet:.5f} %")
print(f"As2 background (input): {P_BACK_TORR:.0e} Torr at {T_BACK:.0f} K")
print(f"p_As2 with background: {p2_back/torr:.3e} Torr")
print(f"Ratio with background: {r_back:.4f}, shift {100*(r_back/r0-1):.2f} %")
print(f"Ratio with As2 coefficient {ALPHA:.1f}, Ga coefficient 1: {r_alpha:.4f}")
print("all good")
```

Output:

```
Atomic weight Ga: 69.723 u
Atomic weight As: 74.9216 u; As2: 149.8432 u
Mass factor sqrt(m_Ga/m_As2): 0.68213
Ratio p_Ga/p_As2, formula: 1.36427
Ratio from root search at 900 K: 1.36427
Ratio from root search at 800 K: 1.36427
Feedback end ratios, As-rich and Ga-rich start: 1.36427, 1.36427
Ratio at minimum molecular flux: 1.3643
Ratio at minimum total pressure: 2.0000
Wafer temperature: 900 K = 627 C
K at 900 K (rough input): 3.0e-11 Torr^1.5
K^(2/3): 9.655e-08 Torr
Enthalpy H (rough input): 4.7 eV
Liquid Ga pressure at 900 K (rough input): 1.2e-07 Torr
Enthalpy H_L (rough input): 2.8 eV
Slope 2H/3 - H_L: 0.3333 eV
Congruent p_Ga: 1.071e-07 Torr
Congruent p_As2: 7.849e-08 Torr
Ga flux: 1.502e+13 atoms/(cm2 s)
As2 flux: 7.508e+12 molecules/(cm2 s)
Lattice constant (rough input): 0.565 nm
Ga sites per (001) layer: 6.265e+14 1/cm2
Loss rate: 0.0240 monolayers/s
Surface recession: 24.4 nm/h
Congruent limit T*: 924.5 K = 651.4 C
T* with K raised 10%: 910.7 K
T* with K lowered 10%: 940.3 K
T* with liquid Ga activity 0.98: 920.1 K
As2 data (rough): 4.0 eV, 0.21 nm, 430 1/cm
As2 dissociation constant: 1.12e-14 Torr
p_As/p_As2: 3.78e-04
Ratio shift from As atoms: 0.0267 %
As4 dissociation constant (rough input): 8e-03 Torr
p_As4/p_As2: 9.81e-06
Ratio shift from As4: 0.00139 %
As2 background (input): 1e-09 Torr at 300 K
p_As2 with background: 7.965e-08 Torr
Ratio with background: 1.3346, shift -2.17 %
Ratio with As2 coefficient 0.5, Ga coefficient 1: 0.6821
all good
```
